**Brooks–Herring rate, mobility and temperature exponent**

The program tests $1/\tau=\pi NZ^2G(b)/(\epsilon^2\sqrt{2m}E^{3/2})$ in atomic units, with $G=\ln(1+b)-b/(1+b)$ and $b=8mE/q_s^2$. Here $N$ is the ion density, $Z$ the ion charge, $m$ the band mass, $\epsilon$ the dielectric constant, $E$ the carrier energy and $q_s$ the inverse screening length. It asserts agreement of the rate with a golden-rule integral using a narrow Gaussian for the delta function, and with partial-wave scattering at weak coupling. Further assertions cover the potential's Fourier transform, Debye screening, the angular collision operator, a Cartesian k-space sum for the mobility and the SI formulas. Temperature differences of the computed mobility are asserted to match the averaged exponent formula and to stay below 3/2 at the five densities tried. For rough parameters of moderately n-doped silicon at 300 K and $10^{17}$ cm$^{-3}$, the output gives an ion-limited mobility of 8346 cm²/Vs and an exponent of 1.11. With a rough lattice mobility included, the total falls to 964 cm²/Vs and its exponent becomes −1.63.

## Verification by program

```python
# Brooks-Herring momentum relaxation by screened ions, tested from definitions.
# Result under test (atomic units, temperature T as an energy):
#   1/tau(E) = pi N Z^2 G(b) / (eps^2 sqrt(2m) E^(3/2)),
#   G(b) = ln(1+b) - b/(1+b),  b = 8 m E / qs^2,  qs^2 = 4 pi n/(eps T),
# and the temperature exponent of the nondegenerate mobility,
#   p = 3/2 - 2 <b^2/((1+b)^2 G)>, which lies below 3/2.
# N: ion density, n: carrier density, m: band mass, eps: dielectric constant,
# Z: ion charge (1 here), qs: inverse screening length, x = E/T.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, roots_genlaguerre, spherical_jn, spherical_yn

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
KELVIN = sc.k / HARTREE
PER_CM3 = 1e6 * BOHR**3
NM = BOHR * 1e9
EV = HARTREE / sc.e
FS = sc.hbar / HARTREE * 1e15
MOB = sc.e * BOHR**2 / sc.hbar * 1e4      # atomic unit of mobility in cm2/Vs

# Rough model inputs in the regime of moderately n-doped silicon
MASS, EPS = 0.3, 11.7
DENSITY_CM3, TEMP_K = 1e17, 300.0
M_LONG, M_TRANS, VALLEYS = 0.92, 0.19, 6
DONOR_EV = 0.045
LATTICE_MOB, LATTICE_POWER = 1400.0, -2.4
n0, T0 = DENSITY_CM3 * PER_CM3, TEMP_K * KELVIN

# Quadrature in x = t^2, which removes square-root behaviour at x = 0
t_raw, w_raw = np.polynomial.legendre.leggauss(400)
t_nodes = 3.5 * (t_raw + 1)
X = t_nodes**2
WX = 3.5 * w_raw * 2 * t_nodes


def log_factor(b):
    return np.log1p(b) - b / (1 + b)


def debye_sq(n, T):
    return 4 * np.pi * n / (EPS * T)


def bh_rate(E, N, qs2, mass=MASS):
    b = 8 * mass * E / qs2
    return np.pi * N * log_factor(b) / (EPS**2 * np.sqrt(2 * mass) * E**1.5)


def mobility(N, qs2, T, mass=MASS, inertia=MASS, lattice=0.0):
    # lattice: scattering rate at E = T of a mechanism growing as sqrt(E)
    tau = 1 / (bh_rate(X * T, N, qs2, mass) + lattice * np.sqrt(X))
    return np.sum(WX * X**1.5 * np.exp(-X) * tau) / gamma(2.5) / inertia


def mobility_closed(N, n, T):
    b3 = 6 * MASS * EPS * T**2 / (np.pi * n)
    return (8 * np.sqrt(2) * EPS**2 * T**1.5
            / (np.pi**1.5 * N * np.sqrt(MASS) * log_factor(b3)))


def log_slope(function, T, step=0.002):
    up, down = function(T * (1 + step)), function(T * (1 - step))
    return np.log(up / down) / np.log((1 + step) / (1 - step))


def deficit(b):
    return b**2 / ((1 + b)**2 * log_factor(b))


def mean_deficit(qs2, T):
    b = 8 * MASS * X * T / qs2
    weight = WX * X**3 * np.exp(-X) / log_factor(b)
    return np.sum(weight * deficit(b)) / np.sum(weight)


qs2 = debye_sq(n0, T0)
qs = np.sqrt(qs2)
E3 = 3 * T0
k3 = np.sqrt(2 * MASS * E3)
b3 = 8 * MASS * E3 / qs2
rate3 = bh_rate(E3, n0, qs2)


# Fourier transform of the screened potential by radial quadrature
def potential_q_sq(q2, screen2):
    return (4 * np.pi / (EPS * (q2 + screen2)))**2


for q_rel in (0.3, 1.0, 4.0):
    radial = quad(lambda s: np.exp(-s) * np.sin(q_rel * s), 0, 45,
                  limit=400)[0]
    direct = 4 * np.pi * radial / (EPS * q_rel * qs2)
    assert abs(direct**2 / potential_q_sq((q_rel * qs)**2, qs2) - 1) < 1e-7


# Density response of a Fermi gas gives the screening; dilute limit is Debye
def fermi(eta):
    return 1 / (np.exp(X - eta) + 1)


def fermi_density(eta, T):
    return ((2 * MASS * T)**1.5 / (2 * np.pi**2)
            * np.sum(WX * np.sqrt(X) * fermi(eta)))


d_eta = 1e-3
response = (fermi_density(-12 + d_eta, T0)
            - fermi_density(-12 - d_eta, T0)) / (2 * d_eta * T0)
dilute = fermi_density(-12, T0)
assert abs(4 * np.pi * response / EPS / debye_sq(dilute, T0) - 1) < 1e-4

# Golden rule with a narrow Gaussian for the energy delta function
sigma = 0.01 * E3
g, wg = np.polynomial.legendre.leggauss(160)
k_final = k3 * (1 + 0.035 * g)
wk = 0.035 * k3 * wg
s = 0.5 * (g + 1)
cos_ang = 1 - 2 * s**2
w_cos = 4 * s * 0.5 * wg
KF, CA = np.meshgrid(k_final, cos_ang, indexing="ij")
gauss = (np.exp(-0.5 * ((KF**2 / (2 * MASS) - E3) / sigma)**2)
         / (sigma * np.sqrt(2 * np.pi)))
q2_grid = k3**2 + KF**2 - 2 * k3 * KF * CA
integrand = KF**2 * potential_q_sq(q2_grid, qs2) * (1 - CA) * gauss
golden = (2 * np.pi * n0 * 2 * np.pi / (2 * np.pi)**3
          * (wk @ integrand @ w_cos))
assert abs(golden / rate3 - 1) < 5e-3   # finite Gaussian width

# Collision operator acting on cos(theta), in a frame fixed by the field
screen_test = 4 * k3**2 / 20
phi = np.arange(240) * 2 * np.pi / 240
for cos_in in (0.35, 0.8):
    sin_in = np.sqrt(1 - cos_in**2)
    C, P = np.meshgrid(g, phi, indexing="ij")
    cos_between = C * cos_in + np.sqrt(1 - C**2) * sin_in * np.cos(P)
    kernel = potential_q_sq(2 * k3**2 * (1 - cos_between), screen_test)
    change = np.sum(wg[:, None] * kernel * (C - cos_in)) * 2 * np.pi / 240
    change *= 2 * np.pi * n0 * MASS * k3 / (2 * np.pi)**3
    assert abs(-change / cos_in / bh_rate(E3, n0, screen_test) - 1) < 1e-5


# Partial waves: momentum-transfer cross section divided by its Born value
def exact_over_born(couplings, kappa, h=0.03):
    # couplings: signed m Z/(eps k), negative for attraction; kappa = k/qs
    eta = np.array(couplings)[:, None]
    ell = np.arange(int(8 * kappa) + 9)
    barrier = (ell * (ell + 1.0))[None, :]
    steps = int(max(15 * kappa, len(ell) + 20) / h)

    def numerov_term(i):
        r = i * h
        value = barrier / r**2 + 2 * eta * np.exp(-r / kappa) / r - 1
        return np.minimum(h * h / 12 * value, 0.5)

    inverse = np.zeros((len(couplings), len(ell)))
    for i in range(1, steps + 1):
        term = numerov_term(i)
        ratio = (2 + 10 * term) / (1 - term) - inverse
        inverse = 1 / ratio
        if i <= ell[-1]:
            inverse = np.where(i > ell, inverse, 0.0)
    wave = ratio * (1 - term) / (1 - numerov_term(steps + 1))
    r0, r1 = steps * h, (steps + 1) * h
    top = r1 * spherical_jn(ell, r1) - wave * r0 * spherical_jn(ell, r0)
    bottom = r1 * spherical_yn(ell, r1) - wave * r0 * spherical_yn(ell, r0)
    delta = np.arctan2(top, bottom)
    total = np.sum((ell[:-1] + 1) * np.sin(np.diff(delta, axis=1))**2, axis=1)
    return 2 * total / (eta[:, 0]**2 * log_factor(4 * kappa**2))


eta3 = MASS / (EPS * k3)
weak = exact_over_born([-0.01, 0.01], k3 / qs)
assert abs(np.mean(weak) - 1) < 4e-3
full3 = exact_over_born([-eta3, eta3], k3 / qs)


def phase_shift_mobility(order):
    nodes, weights = roots_genlaguerre(order, 3)
    born, full = 0.0, np.zeros(2)
    for x, w in zip(nodes, weights):
        k = np.sqrt(2 * MASS * x * T0)
        eta = MASS / (EPS * k)
        part = w / log_factor(4 * k * k / qs2)
        born += part
        full += part / exact_over_born([-eta, eta], k / qs)
    scale = EPS**2 * np.sqrt(2 * MASS) * T0**1.5 / (np.pi * n0)
    scale /= gamma(2.5) * MASS
    return born * scale, full * scale


mu = mobility(n0, qs2, T0)
born6, full6 = phase_shift_mobility(6)
born8, full8 = phase_shift_mobility(8)
assert abs(born8 / mu - 1) < 0.01
node_shift = np.max(np.abs(full8 / full6 - 1))
assert node_shift < 0.03

# Mobility from a Cartesian sum over wave vectors, in units of sqrt(m T)
axis = (np.arange(60) - 29.5) * 0.3
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
x_cart = (kx**2 + ky**2 + kz**2) / 2
boltz = np.exp(-x_cart)
mu_cart = (np.sum(kx**2 * boltz / bh_rate(x_cart * T0, n0, qs2))
           / np.sum(boltz) / MASS)
assert abs(mu_cart / mu - 1) < 2e-3

# Frozen-logarithm formula: accurate here, better as the logarithm grows
mu_closed = mobility_closed(n0, n0, T0)
error_here = abs(mu_closed / mu - 1)
n_thin = 1e7 * PER_CM3
error_thin = abs(mobility_closed(n_thin, n_thin, T0)
                 / mobility(n_thin, debye_sq(n_thin, T0), T0) - 1)
assert error_here < 0.05 and error_thin < error_here

# Separate evaluation in SI units
kT, m_si, eps_si = sc.k * TEMP_K, MASS * sc.m_e, EPS * sc.epsilon_0
N_si = DENSITY_CM3 * 1e6
b_si = 24 * m_si * kT * eps_si * kT / (sc.hbar**2 * sc.e**2 * N_si)
mu_si = (128 * np.sqrt(2 * np.pi) * eps_si**2 * kT**1.5
         / (sc.e**3 * np.sqrt(m_si) * N_si * log_factor(b_si)))
assert abs(mu_si * 1e4 / (mu_closed * MOB) - 1) < 1e-6
rate_si = (N_si * sc.e**4 * log_factor(b_si)
           / (16 * np.pi * np.sqrt(2 * m_si) * eps_si**2 * (3 * kT)**1.5))
assert abs(rate_si * FS * 1e-15 / rate3 - 1) < 1e-6


# Temperature exponents from differences against the averaged formula
def exponent(n, T):
    return log_slope(lambda temp: mobility(n, debye_sq(n, temp), temp), T)


for dens in (1e12, 1e15, 1e17, 1e19, 1e22):
    n = dens * PER_CM3
    screen = debye_sq(n, T0)
    p = exponent(n, T0)
    average = mean_deficit(screen, T0)
    assert abs(p - (1.5 - 2 * average)) < 1e-3
    assert -2.5 < p < 1.5
    fixed = log_slope(lambda temp: mobility(n, screen, temp), T0)
    assert abs(fixed - (1.5 - average)) < 1e-3
p0 = exponent(n0, T0)
p_fixed = log_slope(lambda temp: mobility(n0, qs2, temp), T0)
p_closed = log_slope(lambda temp: mobility_closed(n0, n0, temp), T0)
assert abs(p_closed - (1.5 - 2 * deficit(b3))) < 1e-4
b_near = np.exp(brentq(lambda y: deficit(np.exp(y)) - 0.05, 3, 50))
n_near = 6 * MASS * EPS * T0**2 / (np.pi * b_near)


# Degenerate statistics in both the screening and the average
def mobility_fermi(n, T):
    eta = brentq(lambda y: fermi_density(y, T) - n, -40, 20)
    f = fermi(eta)
    norm = np.sum(WX * np.sqrt(X) * f)
    screen = debye_sq(n, T) * np.sum(WX * np.sqrt(X) * f * (1 - f)) / norm
    top = np.sum(WX * X**1.5 * f * (1 - f) / bh_rate(X * T, n, screen))
    return top / (1.5 * norm * MASS)


thin = 1e12 * PER_CM3
assert abs(mobility_fermi(thin, T0)
           / mobility(thin, debye_sq(thin, T0), T0) - 1) < 1e-4
mu_fermi = mobility_fermi(n0, T0)

# Strong carrier-carrier collisions enforce a drifting Maxwell distribution
mean_rate = np.sum(WX * X**1.5 * np.exp(-X)
                   * bh_rate(X * T0, n0, qs2)) / gamma(2.5)
mu_drift = 1 / (MASS * mean_rate)
assert mu_drift < mu

# Estimate for ellipsoidal valleys: separate density and conductivity masses
m_dos = (M_LONG * M_TRANS**2)**(1 / 3)
m_cond = 3 / (1 / M_LONG + 2 / M_TRANS)
mu_valley = mobility(n0, qs2, T0, m_dos, m_cond)


def lattice_mobility(T):
    return LATTICE_MOB / MOB * (T / (300 * KELVIN))**LATTICE_POWER


def total_mobility(T):
    lattice = gamma(2) / (gamma(2.5) * MASS * lattice_mobility(T))
    return mobility(n0, debye_sq(n0, T), T, lattice=lattice)


def ionized_fraction(T):
    states = VALLEYS * 2 * (m_dos * T / (2 * np.pi))**1.5
    a = states / 2 * np.exp(-DONOR_EV / EV / T)
    return (-a + np.sqrt(a * a + 4 * a * n0)) / (2 * n0)


path = k3 / MASS / rate3
print(f"band mass {MASS} m_e, dielectric constant {EPS}")
print(f"n = N = {DENSITY_CM3:.1e} cm^-3, T = {TEMP_K:.0f} K")
print(f"thermal energy kT: {T0*EV:.5f} eV; 3kT: {E3*EV:.5f} eV")
print(f"screening length: {NM/qs:.2f} nm")
print(f"ion spacing N^(-1/3): {NM/n0**(1/3):.2f} nm")
print(f"ions per cubed screening length: {n0/qs**3:.3f}")
print(f"wave number at 3kT: {k3/NM:.4f} nm^-1")
print(f"b at 3kT: {b3:.1f}; G at 3kT: {log_factor(b3):.4f}")
print(f"relaxation time at 3kT: {FS/rate3:.1f} fs")
print(f"relaxation rate at 3kT: {rate3/FS*1e15:.4e} s^-1")
print(f"mean free path at 3kT: {path*NM:.1f} nm; k*path: {k3*path:.1f}")
print(f"mobility, full average: {mu*MOB:.0f} cm2/Vs")
print(f"mobility, frozen G: {mu_closed*MOB:.0f} cm2/Vs")
print(f"frozen-G error: {100*(mu_closed/mu-1):.2f} %")
print(f"exponent p, full average: {p0:.4f}")
print(f"exponent p, closed formula: {p_closed:.4f}")
print(f"exponent p, screening length held fixed: {p_fixed:.4f}")
print(f"closed p = 1.4 needs b = {b_near:.2e}")
print(f"  that is n = {n_near/PER_CM3:.2e} cm^-3 at {TEMP_K:.0f} K")
print("density scan: n (cm^-3), b at 3kT, G, exponent p")
for dens in (1e14, 1e15, 1e16, 1e17):
    n = dens * PER_CM3
    b = 24 * MASS * T0 / debye_sq(n, T0)
    print(f"  {dens:.0e} {b:.4g} {log_factor(b):.3f} {exponent(n, T0):.3f}")
print("golden-rule integral / formula:", f"{golden/rate3:.5f}")
print(f"weak-coupling partial waves / Born: {np.mean(weak):.5f}")
print(f"coupling mZ/(eps k) at 3kT: {eta3:.3f}")
print(f"exact/Born rate at 3kT, attractive: {full3[0]:.3f}")
print(f"exact/Born rate at 3kT, repulsive: {full3[1]:.3f}")
print(f"phase-shift mobility, attractive: {full8[0]*MOB:.0f} cm2/Vs")
print(f"phase-shift mobility, repulsive: {full8[1]*MOB:.0f} cm2/Vs")
print(f"shift from 6 to 8 energy nodes: {100*node_shift:.2f} %")
print(f"degeneracy changes mobility by {100*(mu_fermi/mu-1):.2f} %")
print(f"carrier-carrier lower bound: {mu_drift*MOB:.0f} cm2/Vs")
print(f"valley masses: long {M_LONG}, transverse {M_TRANS} m_e")
print(f"density mass {m_dos:.3f}, conductivity mass {m_cond:.3f} m_e")
print(f"mobility with valley masses: {mu_valley*MOB:.0f} cm2/Vs")
print(f"rough lattice mobility at 300 K: {LATTICE_MOB:.0f} cm2/Vs")
print(f"rough lattice power: {LATTICE_POWER}; donor depth {DONOR_EV} eV")
print("T scan: T (K), impurity mobility (cm2/Vs), its exponent,")
print("  total mobility (cm2/Vs), its exponent, ionized fraction (ground level only)")
for temp_k in (100, 200, 300, 400):
    T = temp_k * KELVIN
    mu_i = mobility(n0, debye_sq(n0, T), T) * MOB
    print(f"  {temp_k} {mu_i:.0f} {exponent(n0, T):.3f}"
          f" {total_mobility(T)*MOB:.0f} {log_slope(total_mobility, T):.3f}"
          f" {ionized_fraction(T):.3f}")
print("OK")
```

Output:

```
band mass 0.3 m_e, dielectric constant 11.7
n = N = 1.0e+17 cm^-3, T = 300 K
thermal energy kT: 0.02585 eV; 3kT: 0.07756 eV
screening length: 12.93 nm
ion spacing N^(-1/3): 21.54 nm
ions per cubed screening length: 0.216
wave number at 3kT: 0.7815 nm^-1
b at 3kT: 408.3; G at 3kT: 5.0169
relaxation time at 3kT: 1671.0 fs
relaxation rate at 3kT: 5.9845e+11 s^-1
mean free path at 3kT: 503.9 nm; k*path: 393.8
mobility, full average: 8346 cm2/Vs
mobility, frozen G: 8509 cm2/Vs
frozen-G error: 1.96 %
exponent p, full average: 1.1063
exponent p, closed formula: 1.1033
exponent p, screening length held fixed: 1.3031
closed p = 1.4 needs b = 1.32e+09
  that is n = 3.10e+10 cm^-3 at 300 K
density scan: n (cm^-3), b at 3kT, G, exponent p
  1e+14 4.083e+05 11.920 1.334
  1e+15 4.083e+04 9.617 1.294
  1e+16 4083 7.315 1.230
  1e+17 408.3 5.017 1.106
golden-rule integral / formula: 0.99952
weak-coupling partial waves / Born: 0.99984
coupling mZ/(eps k) at 3kT: 0.620
exact/Born rate at 3kT, attractive: 0.954
exact/Born rate at 3kT, repulsive: 0.802
phase-shift mobility, attractive: 8771 cm2/Vs
phase-shift mobility, repulsive: 10501 cm2/Vs
shift from 6 to 8 energy nodes: 0.23 %
degeneracy changes mobility by 0.34 %
carrier-carrier lower bound: 3690 cm2/Vs
valley masses: long 0.92, transverse 0.19 m_e
density mass 0.321, conductivity mass 0.258 m_e
mobility with valley masses: 9898 cm2/Vs
rough lattice mobility at 300 K: 1400 cm2/Vs
rough lattice power: -2.4; donor depth 0.045 eV
T scan: T (K), impurity mobility (cm2/Vs), its exponent,
  total mobility (cm2/Vs), its exponent, ionized fraction (ground level only)
  100 2819 0.823 2165 0.130 0.313
  200 5405 1.032 1649 -0.992 0.864
  300 8346 1.106 964 -1.626 0.962
  400 11542 1.146 575 -1.943 0.983
OK
```
